**Sodium bound to one oxygen of charge −e or to an AlO4 group, at equal nearest distance**

The program tests the ratio of binding energies W(AlO4)/W(single) = (1/4) Σ d/r_i, where d is the nearest Na–O distance, r_i are the four Na–O distances and b is the Al–O length. It asserts that the closed formulas for corner, edge and face approach agree with an explicitly built tetrahedron for three values of d/b between 1.05 and 1.8. For each of these values, a scan of 20000 random directions is asserted to stay between the corner and face ratios and below 1. For the example distances, the binding energies are also asserted to equal the integrated work against the Coulomb force. With d = 0.235 nm and b = 0.175 nm, the single oxygen binds sodium by 6.128 eV and AlO4 by 3.707 eV (corner), 4.803 eV (edge) or 5.494 eV (face). With equal repulsion on every oxygen and free distances, AlO4 is asserted to remain the weaker binder for repulsion exponents 6, 8 and 10; for exponent 8 the energies are 4.071 eV and 5.362 eV. The output also sizes polarization, bond polarity, screening, a neighbouring ion pair, thermal energy and an applied field. The polarization gain counts only sodium's field on independent oxygen dipoles; including the field of the other oxygens and the coupling between the dipoles would lower the face gain from 1.10 to about 0.58 eV, and the single oxygen would still bind more strongly.

## Numerical verification

```python
"""Sodium ion bound to one oxygen of charge -e, or to an AlO4 group with -e/4
on each oxygen, at the same nearest Na-O distance d.
Result under test: W_AlO4 / W_single = (1/4) sum(d / r_i), always below 1 outside
the group, smallest for corner approach and largest for face approach
(for b < d <= 1.8 b).
b: Al-O length, r_i: Na-O distances, W: work to remove Na+ to infinity,
k: e^2/(4 pi eps0) in eV nm. Lengths in nm, energies in eV."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar

k = const.e / (4 * np.pi * const.epsilon_0) * 1e9
units = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
axes = {"corner": units[0],
        "edge": np.array([1.0, 0.0, 0.0]),
        "face": -units[3]}


def distances(site, b):
    return np.linalg.norm(site - b * units, axis=1)


def place(axis, b, d):
    """Distance from Al at which the nearest oxygen is d away, by root search."""
    return brentq(lambda R: distances(R * axis, b).min() - d, 0, 3 * (b + d),
                  xtol=1e-14)


def closed_form(b, d):
    """Derived far distances and binding ratios for the three approaches."""
    R_edge = b / np.sqrt(3) + np.sqrt(d**2 - 2 * b**2 / 3)
    R_face = b / 3 + np.sqrt(d**2 - 8 * b**2 / 9)
    far = {"corner": np.sqrt(d**2 + 8 * b * d / 3 + 8 * b**2 / 3),
           "edge": np.sqrt(d**2 + 4 * b * R_edge / np.sqrt(3)),
           "face": R_face + b}
    ratio = {"corner": (1 + 3 * d / far["corner"]) / 4,
             "edge": (1 + d / far["edge"]) / 2,
             "face": (3 + d / far["face"]) / 4}
    return far, ratio


# Rough distances typical of sodium aluminosilicate glass
b, d = 0.175, 0.235
W_single = k / d

# Closed forms against explicit geometry, and bounds against a full scan
rng = np.random.default_rng(3)
directions = rng.normal(size=(20000, 3))
directions /= np.linalg.norm(directions, axis=1)[:, None]
scan_range = {}
for d_over_b in (1.05, d / b, 1.8):
    dt = d_over_b * b
    far, ratio = closed_form(b, dt)
    for name, axis in axes.items():
        r = distances(place(axis, b, dt) * axis, b)
        assert abs(r.max() - far[name]) < 1e-10
        assert abs(np.mean(dt / r) - ratio[name]) < 1e-10
    cosines = directions @ units.T
    R = (b * cosines + np.sqrt(dt**2 - b**2 * (1 - cosines**2))).max(axis=1)
    sites = R[:, None] * directions
    r_all = np.linalg.norm(sites[:, None, :] - b * units[None], axis=2)
    assert np.allclose(r_all.min(axis=1), dt, atol=1e-12)
    scanned = np.mean(dt / r_all, axis=1)
    assert scanned.min() >= ratio["corner"] - 1e-12
    assert scanned.max() <= ratio["face"] + 1e-12
    assert scanned.max() < 1
    assert r_all.max(axis=1).min() >= far["face"] - 1e-12
    # random directions miss the extreme points by about 0.01 rad
    assert scanned.min() - ratio["corner"] < 0.01
    assert ratio["face"] - scanned.max() < 0.01
    scan_range[d_over_b] = (scanned.min(), scanned.max())

far, ratio = closed_form(b, d)

# Binding energy as the work done against the Coulomb force
for name, axis in axes.items():
    def pull(R):
        separation = R * axis - b * units
        r = np.linalg.norm(separation, axis=1)
        return k / 4 * np.sum(separation @ axis / r**3)
    work = quad(pull, place(axis, b, d), np.inf, epsabs=1e-10, epsrel=1e-10)[0]
    assert abs(work - W_single * ratio[name]) < 1e-6


# Relaxation with the same repulsion on every oxygen
def energy(site, n):
    r = distances(site, b)
    return k * np.sum(-0.25 / r + d**(n - 1) / (n * r**n))


n_born = 8
for n in (6, 8, 10):
    single = minimize_scalar(lambda r: k * (-1 / r + d**(n - 1) / (n * r**n)),
                             bounds=(0.15, 0.6), method="bounded",
                             options={"xatol": 1e-10})
    assert abs(single.x - d) < 1e-5
    runs = [minimize(energy, 0.4 * v, args=(n,), method="Nelder-Mead",
                     options={"xatol": 1e-8, "fatol": 1e-11, "maxiter": 2000})
            for v in directions[:12]]
    best = min(runs, key=lambda run: run.fun)
    assert best.fun > single.fun
    if n == n_born:
        W_single_relaxed, W_group_relaxed = -single.fun, -best.fun
        r_relaxed = np.sort(distances(best.x, b))
        on_face = minimize_scalar(lambda R: energy(R * axes["face"], n),
                                  bounds=(0.1, 0.6), method="bounded",
                                  options={"xatol": 1e-10})
        assert abs(on_face.fun - best.fun) < 1e-6
        assert r_relaxed[2] - r_relaxed[0] < 1e-4

# Sizes of neglected effects at the fixed distance d
alpha = 1.5e-3        # rough oxygen polarizability volume, nm^3
eps_electronic = 2.2  # rough electronic relative permittivity of the glass
pair_distance = 0.6   # nm, chosen distance of a neighbouring neutral ion pair
temperature = 500.0   # K
field = 1.0           # MV/cm


def repulsion(r):
    return np.sum(k * d**(n_born - 1) / (n_born * r**n_born))


def polarization(r):
    """Sodium's field acting on independent oxygen dipoles."""
    return np.sum(alpha * k / (2 * r**4))


r_one = np.array([d])
corrected_single = W_single - repulsion(r_one) + polarization(r_one)

print(f"k = e^2/(4 pi eps0): {k:.5f} eV nm")
print(f"nearest Na-O distance d: {d:.3f} nm")
print(f"Al-O length b: {b:.3f} nm")
print(f"d/b: {d / b:.3f}")
print(f"single oxygen, W: {W_single:.3f} eV")
for name, axis in axes.items():
    R = place(axis, b, d)
    r = distances(R * axis, b)
    W = W_single * ratio[name]
    corrected = W - repulsion(r) + polarization(r)
    assert corrected < corrected_single
    polar_shift = k * (np.mean(1 / r) - 1 / R)
    print(f"{name}: Na-Al {R:.4f} nm, far Na-O {far[name]:.4f} nm")
    print(f"{name}: ratio {ratio[name]:.4f}, W {W:.3f} eV")
    print(f"{name}: W_single - W {W_single - W:.3f} eV")
    print(f"{name}: same, divided by permittivity "
          f"{(W_single - W) / eps_electronic:.3f} eV")
    print(f"{name}: repulsion {repulsion(r):.3f} eV, "
          f"polarization gain {polarization(r):.3f} eV")
    print(f"{name}: W with both corrections {corrected:.3f} eV")
    print(f"{name}: change of W if Al is +e and each O gains -e/4 "
          f"{polar_shift:+.3f} eV")
low, high = scan_range[d / b]
print(f"scan of 20000 directions, ratio: {low:.4f} to {high:.4f}")
print(f"repulsion exponent n: {n_born}")
print(f"oxygen polarizability volume: {alpha:.4f} nm^3")
print(f"electronic relative permittivity: {eps_electronic:.1f}")
print(f"single oxygen: repulsion {repulsion(r_one):.3f} eV, "
      f"polarization gain {polarization(r_one):.3f} eV")
print(f"single oxygen: W with both corrections {corrected_single:.3f} eV")
print(f"relaxed with repulsion, single oxygen W: {W_single_relaxed:.3f} eV")
print(f"relaxed with repulsion, AlO4 best W: {W_group_relaxed:.3f} eV")
print(f"relaxed AlO4, three near Na-O: {r_relaxed[0]:.4f} nm")
print(f"relaxed AlO4, far Na-O: {r_relaxed[3]:.4f} nm")
pair_shift = k * (1 / pair_distance - 1 / (pair_distance + d))
print(f"neighbouring ion pair, near end at: {pair_distance:.1f} nm")
print(f"its end-on energy shift, unscreened: {pair_shift:.3f} eV")
print(f"thermal energy at {temperature:.0f} K: "
      f"{const.k * temperature / const.e:.4f} eV")
print(f"field {field:.1f} MV/cm, energy over d: {field * 0.1 * d:.4f} eV")
print("tests ok")
```

Printed output:

```
k = e^2/(4 pi eps0): 1.43996 eV nm
nearest Na-O distance d: 0.235 nm
Al-O length b: 0.175 nm
d/b: 1.343
single oxygen, W: 6.128 eV
corner: Na-Al 0.4100 nm, far Na-O 0.4965 nm
corner: ratio 0.6050, W 3.707 eV
corner: W_single - W 2.421 eV
corner: same, divided by permittivity 1.100 eV
corner: repulsion 0.772 eV, polarization gain 0.407 eV
corner: W with both corrections 3.343 eV
corner: change of W if Al is +e and each O gains -e/4 +0.195 eV
edge: Na-Al 0.2876 nm, far Na-O 0.4141 nm
edge: ratio 0.7838, W 4.803 eV
edge: W_single - W 1.325 eV
edge: same, divided by permittivity 0.602 eV
edge: repulsion 1.548 eV, polarization gain 0.782 eV
edge: W with both corrections 4.036 eV
edge: change of W if Al is +e and each O gains -e/4 -0.204 eV
face: Na-Al 0.2257 nm, far Na-O 0.4007 nm
face: ratio 0.8966, W 5.494 eV
face: W_single - W 0.633 eV
face: same, divided by permittivity 0.288 eV
face: repulsion 2.309 eV, polarization gain 1.104 eV
face: W with both corrections 4.290 eV
face: change of W if Al is +e and each O gains -e/4 -0.887 eV
scan of 20000 directions, ratio: 0.6050 to 0.8958
repulsion exponent n: 8
oxygen polarizability volume: 0.0015 nm^3
electronic relative permittivity: 2.2
single oxygen: repulsion 0.766 eV, polarization gain 0.354 eV
single oxygen: W with both corrections 5.716 eV
relaxed with repulsion, single oxygen W: 5.362 eV
relaxed with repulsion, AlO4 best W: 4.071 eV
relaxed AlO4, three near Na-O: 0.2809 nm
relaxed AlO4, far Na-O: 0.4607 nm
neighbouring ion pair, near end at: 0.6 nm
its end-on energy shift, unscreened: 0.675 eV
thermal energy at 500 K: 0.0431 eV
field 1.0 MV/cm, energy over d: 0.0235 eV
tests ok
```
